# Two derivations of the beta-decay Fermi function for a point nucleus, part 2

An electron from beta decay leaves an unscreened, infinitely heavy point nucleus, \(V=-Z/r\); for positrons \(Z\to-Z\). The Fermi function \(F\) compares its density at the nuclear radius \(R\) with the free density. Atomic units are used, with \(c=1/\alpha\). With total energy \(E\), kinetic energy \(T\) and velocity \(v\),

\[
W=\frac{E}{c},\quad p^2=W^2-c^2,\quad \zeta=\frac{Z}{c},\quad \gamma=\sqrt{1-\zeta^2},\quad \eta=\frac{\zeta W}{p},
\]

\(|\zeta|<1\) and \(\mu=\zeta c/p\). The \(j=1/2\) states are \(\psi=r^{-1}(P\chi_\kappa,\ iQ\chi_{-\kappa})\), with \(g=P/r\), \(f=Q/r\) and \(\kappa=\pm1\) as subscript; \(\chi_{-1}\) has \(l=0\), \(\chi_{+1}\) has \(l=1\). They obey

\[
P'=-\frac{\kappa}{r}P+\Big(W+c+\frac{\zeta}{r}\Big)Q,\qquad Q'=\frac{\kappa}{r}Q-\Big(W-c+\frac{\zeta}{r}\Big)P. \tag{1}
\]

Reversing the sign of \(c\) turns \(P_{-1}^2\) into \(Q_{+1}^2\) and \(Q_{-1}^2\) into \(P_{+1}^2\). Far from the nucleus

\[
P\to\sqrt{W+c}\,N\cos\theta,\qquad Q\to-\sqrt{W-c}\,N\sin\theta,\qquad \theta=pr+\eta\ln 2pr+\text{const}, \tag{2}
\]

and equal normalisation means equal \(N\).

In the allowed approximation, averaging over the sphere \(r=R\) keeps only the \(l=0\) parts:

\[
F=\frac{[g_{-1}^2+f_{+1}^2](R)}{[g_{-1}^2+f_{+1}^2]_{Z=0,\ r\to0}},
\]

with denominator \(2WN^2p^2\). From here on \(F\) denotes the leading term for small \(R\); the ratio itself at finite \(R\) is the unexpanded value.

The first derivation used \(\phi=P/\sqrt{W+c}+iQ/\sqrt{W-c}\), whose phase tends to \(\xi\) at the origin. Kummer's equation gave the regular solution and, at leading order for small \(r\),

\[
P_{-1}^2=\tfrac12S(1+\gamma)(W+\gamma c),\qquad Q_{+1}^2=\tfrac12S(1+\gamma)(W-\gamma c), \tag{4}
\]

\[
S\equiv N^2(2pr)^{2\gamma}e^{\pi\eta}\frac{|\Gamma(\gamma+i\eta)|^2}{\Gamma(2\gamma+1)^2}.
\]

Division by the free value gives

\[
F=2(1+\gamma)\,(2pR)^{2\gamma-2}\,e^{\pi\eta}\,\frac{|\Gamma(\gamma+i\eta)|^{2}}{\Gamma(2\gamma+1)^{2}}.
\]

The full \(j=1/2\) density has the prefactor 4 in place of \(2(1+\gamma)\). The first correction relative to \(F\) is

\[
\delta_1=-\frac{2\zeta R\,[(2\gamma+3)W+\gamma c^2/W]}{(1+\gamma)(2\gamma+1)} .
\]

As \(p\to0\), \(\delta_1\to-6ZR/(2\gamma+1)\). The second derivation now obtains (4) by another route.

## Second derivation: real decoupling and a Wronskian

Take \(\kappa=-1\) and remove the coupling in the \(1/r\) terms of (1). Let

\[
s=\frac{\zeta}{1+\gamma},\qquad \mathcal A=P+sQ,\qquad \mathcal B=Q+sP .
\]

From \(\zeta^2=(1-\gamma)(1+\gamma)\) follow \(\zeta s=1-\gamma\), \(\zeta-s=\gamma s\), \(s^2=(1-\gamma)/(1+\gamma)\), \(1-s^2=2\gamma/(1+\gamma)\) and \(1+s^2=2/(1+\gamma)\). The \(1/r\) terms of \(\mathcal A'\) are \((1-\zeta s)P+(\zeta-s)Q=\gamma\mathcal A\), and those of \(\mathcal B'\) are \(-(\zeta-s)P-(1-\zeta s)Q=-\gamma\mathcal B\). The other terms are \((W+c)Q-s(W-c)P\) and \(-(W-c)P+s(W+c)Q\). Inserting \(P=(\mathcal A-s\mathcal B)/(1-s^2)\), \(Q=(\mathcal B-s\mathcal A)/(1-s^2)\), they become

\[
\frac{-2sW\mathcal A+[W(1+s^2)+c(1-s^2)]\mathcal B}{1-s^2},\qquad \frac{2sW\mathcal B-[W(1+s^2)-c(1-s^2)]\mathcal A}{1-s^2}.
\]

With \(2s/(1-s^2)=\zeta/\gamma\) and \((1+s^2)/(1-s^2)=1/\gamma\),

\[
\mathcal A'=\Omega\mathcal A+\Big(\frac W\gamma+c\Big)\mathcal B,\qquad \mathcal B'=-\Omega\mathcal B-\Big(\frac W\gamma-c\Big)\mathcal A,\qquad \Omega=\frac\gamma r-\frac{\zeta W}{\gamma}. \tag{5}
\]

Differentiating the second equation and substituting both, the terms in \(\Omega\mathcal A\) cancel and \(\mathcal B''=(\Omega^2-\Omega'-W^2/\gamma^2+c^2)\mathcal B\). Here \(\Omega^2-\Omega'=\gamma(\gamma+1)/r^2-2\zeta W/r+\zeta^2W^2/\gamma^2\), and \((\zeta^2-1)W^2/\gamma^2+c^2=-p^2\). In the variable \(\rho=pr\),

\[
\frac{d^2\mathcal B}{d\rho^2}+\Big[1+\frac{2\eta}{\rho}-\frac{\gamma(\gamma+1)}{\rho^2}\Big]\mathcal B=0 ,
\]

a Schrödinger–Coulomb equation with non-integer angular momentum \(\gamma\). The same steps give \(\gamma(\gamma-1)\) for \(\mathcal A\), that is angular momentum \(\gamma-1<0\). The factor \(R^{2\gamma-2}\) is the density of a wave with this slightly negative angular momentum: the \(\zeta^2\) in \(\gamma\) acts as an attractive \(1/r^2\) potential, for electrons and positrons alike.

**Outgoing solution.** Put \(h=\rho^{\gamma+1}e^{i\rho}v\). The \(1/\rho^2\) and constant terms cancel and \(\rho v''+(2\gamma+2+2i\rho)v'+[2i(\gamma+1)+2\eta]v=0\). Try \(v=\int_0^\infty e^{-\rho\tau}\omega(\tau)\,d\tau\). Each derivative brings down \(-\tau\), and \(\rho e^{-\rho\tau}=-\partial_\tau e^{-\rho\tau}\) is integrated by parts, so that

\[
[(\tau^2-2i\tau)\omega]'-(2\gamma+2)\tau\omega+[2i(\gamma+1)+2\eta]\omega=0,\qquad\text{or}\qquad \frac{\omega'}{\omega}=\frac{2\gamma\tau-2i\gamma-2\eta}{\tau(\tau-2i)}=\frac{\gamma-i\eta}{\tau}+\frac{\gamma+i\eta}{\tau-2i}.
\]

Since \(\tau-2i=-2i(1+i\tau/2)\), a solution is \(\omega=\tau^{\gamma-i\eta}(1+i\tau/2)^{\gamma+i\eta}\). The boundary term \((\tau^2-2i\tau)\,\omega\,e^{-\rho\tau}\) vanishes at both ends. For large \(\rho\) small \(\tau\) dominates, the second factor tends to 1, and

\[
h\to\Gamma(\gamma+1-i\eta)\,e^{i\vartheta},\qquad \vartheta=\rho+\eta\ln\rho .
\]

For small \(\rho\) the region \(\tau\sim1/\rho\) dominates. The argument of \(1+i\tau/2\) has risen continuously from 0 to \(\pi/2\), so \(\omega\approx(i/2)^{\gamma+i\eta}\tau^{2\gamma}\) with \(|(i/2)^{\gamma+i\eta}|=2^{-\gamma}e^{-\pi\eta/2}\), and

\[
h\to\Gamma(2\gamma+1)\,(i/2)^{\gamma+i\eta}\,\rho^{-\gamma}.
\]

**Wronskian.** The equation has no first-derivative term, so \(h\,\partial_\rho\mathcal B-\mathcal B\,\partial_\rho h\) is constant. The regular solution starts as \(\mathcal B=\beta\rho^{\gamma+1}\), and at the origin the Wronskian has modulus \((2\gamma+1)\Gamma(2\gamma+1)2^{-\gamma}e^{-\pi\eta/2}|\beta|\), from \((\gamma+1)+\gamma\). Being real, \(\mathcal B\) is a combination of \(h\) and \(h^*\) that tends to \(B_\infty\sin(\vartheta+\delta)\). With \(\vartheta'\to1\) the Wronskian tends to \(\Gamma(\gamma+1-i\eta)B_\infty e^{i\vartheta}[\cos(\vartheta+\delta)-i\sin(\vartheta+\delta)]\), of modulus \(|\Gamma(\gamma+1-i\eta)|B_\infty\). Equating the two,

\[
\beta^2=B_\infty^2\,\frac{2^{2\gamma}e^{\pi\eta}\,D\,|\Gamma(\gamma+i\eta)|^2}{(2\gamma+1)^2\,\Gamma(2\gamma+1)^2},\qquad D=\gamma^2+\eta^2 .
\]

**Back to \(P\) and \(Q\).** By (5), \(\mathcal A\) is a combination of \(\mathcal B\) and \(\mathcal B'\), so \(P\) and \(Q\) tend to \(\operatorname{Re}(C_Pe^{i\vartheta})\) and \(\operatorname{Re}(C_Qe^{i\vartheta})\). The first equation of (1) at large \(r\) requires \(ipC_P=(W+c)C_Q\), so \(C_Q=i\sqrt{(W-c)/(W+c)}\,C_P\), which is (2) with \(|C_P|=\sqrt{W+c}\,N\). As \(P\) and \(Q\) are in quadrature, their squared amplitudes add in \(\mathcal B=Q+sP\):

\[
B_\infty^2=N^2[(W-c)+s^2(W+c)]=N^2[W(1+s^2)-c(1-s^2)]=\frac{2N^2(W-\gamma c)}{1+\gamma}.
\]

Near the origin let \(\mathcal A=\mathcal A_0r^\gamma\). The \(r^\gamma\) terms of the second equation (5) read \((2\gamma+1)\beta p^{\gamma+1}=-(W-\gamma c)\mathcal A_0/\gamma\), and \(W-\gamma c>0\) in the continuum. Because \(\mathcal B\) is one power of \(r\) smaller than \(\mathcal A\), \(P=\mathcal A(1+\gamma)/(2\gamma)\) and \(Q=-sP\) at leading order. Then

\[
P_{-1}^2=\frac{(1+\gamma)^2}{4\gamma^2}\,\frac{\gamma^2(2\gamma+1)^2\beta^2p^{2\gamma+2}}{(W-\gamma c)^2}\,r^{2\gamma}=S\,\frac{(1+\gamma)\,p^2D}{2(W-\gamma c)} .
\]

Finally \(p^2D=\gamma^2(W^2-c^2)+(1-\gamma^2)W^2=(W-\gamma c)(W+\gamma c)\), so \(P_{-1}^2=\tfrac12S(1+\gamma)(W+\gamma c)\). Reversing \(c\) leaves \(p,\eta,\gamma,N\) and \(S\) unchanged and gives \(Q_{+1}^2\). These are (4), and \(F\) follows by the same division. The relation \(Q=-sP\) and its image under \(c\to-c\) give \(Q_{-1}^2/P_{-1}^2=P_{+1}^2/Q_{+1}^2=s^2\) at every energy, so the full density exceeds the \(l=0\) part by \(1+s^2=2/(1+\gamma)\), and \(2(1+\gamma)\) becomes 4.

## What each derivation assumes

The physical assumptions are shared: a static unscreened point charge, \(|\zeta|<1\), the solution \(r^{+\gamma}\), equal far amplitude as equal normalisation, and the selection of the \(l=0\) parts. The last is an input from the allowed approximation, and neither calculation of the radial functions can supply it. The divergence of \(F\) as \(R\to0\) belongs to the point charge. Inside an extended nucleus the potential is finite and \(g_{-1}\), \(f_{+1}\) tend to constants, so \(R\) acts in \(F\) as a cutoff and the formula is not a finite-size calculation.

The mathematical inputs differ. The first derivation adapts the variables to \(r\to\infty\), where \(\phi\) is a single travelling wave; the price is paid at the origin, where the phase \(\xi\) must be found and projected. It uses the regular solution at all \(r\), a contour deformation, and the convergence conditions \(\gamma>0\), \(\gamma+1>0\). In return it gives \(P\) and \(Q\) at any radius, and with them \(\delta_1\). The second derivation adapts the variables to \(r\to0\) and divides by \(\gamma\), so its transformation becomes singular as \(|\zeta|\to1\), although its result does not. It never constructs the regular solution. It needs the two end behaviours of the outgoing solution, the constancy of the Wronskian and the symmetry \(c\to-c\). In the form given it yields the leading term only, but it displays the origin of the power \(2\gamma-2\) and the energy independence of the ratio between the prefactors 4 and \(2(1+\gamma)\). The factor \(e^{\pi\eta}\) comes in both from a quarter turn in the complex plane, \(|i^{\,i\eta}|=e^{-\pi\eta/2}\).

## Limits

At \(Z=0\), \(F=4\,\Gamma(1)^2/\Gamma(3)^2=1\). For \(\gamma\to1\) at fixed \(\eta\), the reflection formula gives \(|\Gamma(1+i\eta)|^2=i\eta\,\Gamma(i\eta)\Gamma(1-i\eta)=\pi\eta/\sinh\pi\eta\), and \(F\to2\pi\eta/(1-e^{-2\pi\eta})\), the Schrödinger value. Since \(2\gamma-2\approx-\zeta^2\), this limit needs \(\zeta^2\ll1\) and, for \(|\eta|\) of order one or smaller, \(\zeta^2|\ln2pR|\ll1\). For large \(|\eta|\) the logarithm becomes \(\ln2|Z|R\), as the next paragraph shows.

Low energy alone does not restore the Schrödinger value. For \(\eta\to+\infty\), Stirling's formula \(\ln\Gamma(z)\approx(z-\tfrac12)\ln z-z+\tfrac12\ln2\pi\) with \(z=\gamma+i\eta\), \(\ln z\approx\ln\eta+i\pi/2-i\gamma/\eta\), has the real part \((\gamma-\tfrac12)\ln\eta-\pi\eta/2+\tfrac12\ln2\pi\). Hence \(e^{\pi\eta}|\Gamma(\gamma+i\eta)|^2\to2\pi\eta^{2\gamma-1}\), and with \(\eta p\to Z\),

\[
F\to\frac{4\pi(1+\gamma)\,\eta\,(2ZR)^{2\gamma-2}}{\Gamma(2\gamma+1)^2}.
\]

The ratio to the Schrödinger limit \(2\pi\eta\) is a constant, \(2(1+\gamma)(2ZR)^{2\gamma-2}/\Gamma(2\gamma+1)^2\), and reduces to 1 only for \(\gamma\to1\). This limit describes a bare nucleus; in a neutral atom screening, absent from this model, alters the potential that slow electrons see. For positrons only \(\eta\) changes sign in \(F\), and \(|\Gamma(\gamma+i\eta)|\) is even in \(\eta\), so \(F\) is multiplied by \(e^{-2\pi|\eta|}\), while \(\delta_1\) changes sign.

## The silver nucleus

Take \(Z=47\), \(A=109\), and \(R=r_0A^{1/3}\) with the rough empirical value \(r_0=1.2\times10^{-5}\) Å, so \(R=5.732\times10^{-5}\) Å. Then \(\zeta=47/137.036=0.34298\), \(\gamma=0.93934\) and \(2\gamma-2=-0.12131\). At \(T=5\times10^5\) eV, \(E=1.011\times10^6\) eV, \(pc=8.7235\times10^5\) eV, \(v/c=0.86286\), and \(\eta=0.34298/0.86286=0.39749\). With \(p/\hbar=442.09\) Å\(^{-1}\), \(pR=442.09\times5.732\times10^{-5}=0.02534\), and \(\zeta WR=0.01007\). The factors give

\[
F=3.8787\times1.4359\times3.4860\times\frac{0.82428}{1.7935^2}=4.975 ,
\]

of which, by (4), \(g_{-1}^2\) supplies the fraction 0.737 and \(f_{+1}^2\) the fraction 0.263. Of the ratio \(4.975/2.721=1.828\) to the Schrödinger value, a factor 1.436 is the power \((2pR)^{2\gamma-2}\); the remainder is the change of \(2(1+\gamma)|\Gamma(\gamma+i\eta)|^2/\Gamma(2\gamma+1)^2\) from its value at \(\gamma=1\). Doubling \(R\) multiplies \(F\) by \(2^{-0.12131}=0.919\), so the roughness of \(r_0\) carries over into \(F\) with about an eighth of its relative size. The \(l=1\) parts add the fraction \((1-\gamma)/(1+\gamma)=0.0313\), and \(4.975\times1.0313=5.131\).

The first correction is \(\delta_1=-0.0185\) relative to \(F\), which gives 4.8832 against 4.8828 for the unexpanded point-charge functions at \(R\). The formula is thus 1.9% high relative to its own model at this radius, a shift comparable with the 3.1% between the two prefactors. For a positron \(F=4.975/3.4860^2=0.409\), and the unexpanded value 0.417 lies above it, as the sign change of \(\delta_1\) requires.

| \(T\) (eV) | \(\eta\) | \(F\) | Schrödinger | \(\delta_1\) | unexpanded |
|---|---|---|---|---|---|
| \(2\times10^4\) | 1.262 | 16.51 | 7.93 | −0.0109 | 16.33 |
| \(1\times10^5\) | 0.626 | 8.04 | 4.01 | −0.0121 | 7.94 |
| \(5\times10^5\) | 0.397 | 4.98 | 2.72 | −0.0185 | 4.88 |
| \(1\times10^6\) | 0.364 | 4.40 | 2.55 | −0.0269 | 4.28 |

The ratio of \(F\) to the Schrödinger value does not approach 1 as the energy falls: it is \(4.40/2.55=1.73\) at the highest energy of the table and \(16.51/7.93=2.08\) at the lowest, and \(\delta_1\) is still \(-0.011\) there. Both agree with the low-energy limits derived above, a constant ratio different from 1 and a non-zero \(\delta_1\).

The numerical check integrates (1) numerically from an arbitrary start for charges between \(-47\) and 81, measures the far amplitude, and reproduces \(F\), the components (4) and the prefactor 4 to \(6\times10^{-8}\) relative at \(pr=10^{-9}\); it also tests the Kummer solution against the four-component operator and the integration, the sphere averages, the normalisation, \(\delta_1\) and the limits. The second derivation is tested through its end results, (4) and the ratio \(s^2\), and not through its intermediate equations.

## Computed values

```
c=1/alpha = 137.036 a.u.
mc^2 = 510999 eV
Z = 47 (pure number)
A = 109 (pure number)
r0 = 1.2e-05 angstrom
R = 5.73223e-05 angstrom
T = 500000 eV
E total = 1.011e+06 eV
pc = 872353 eV
p/hbar = 442.085 1/angstrom
v/c = 0.862862 (pure number)
zeta = 0.342976 (pure number)
gamma = 0.939344 (pure number)
eta = 0.397486 (pure number)
mu = 0.200905 (pure number)
pR = 0.0253413 (pure number)
zeta W R = 0.0100728 (pure number)
2gamma-2 = -0.121311 (pure number)
2(1+gamma) = 3.87869 (pure number)
(2pR)^(2gamma-2) = 1.43587 (pure number)
exp(pi eta) = 3.48595 (pure number)
|Gamma(gamma+i eta)|^2 = 0.824275 (pure number)
Gamma(2gamma+1) = 1.79348 (pure number)
F, prefactor 2(1+gamma) = 4.97509 (pure number)
F, prefactor 4 (full density) = 5.1307 (pure number)
2/(1+gamma) = 1.03128 (pure number)
(1-gamma)/(1+gamma) = 0.0312764 (pure number)
share of g_-1^2 in F = 0.737391 (pure number)
share of f_+1^2 in F = 0.262609 (pure number)
Schroedinger 2 pi eta/(1-exp(-2 pi eta)) = 2.72143 (pure number)
F/Schroedinger = 1.82812 (pure number)
delta1 = -0.0184709 (pure number)
F(1+delta1) = 4.8832 (pure number)
unexpanded at R, Kummer = 4.88283 (pure number)
unexpanded at R, integrated = 4.88283 (pure number)
unexpanded/F - 1 = -0.0185457 (pure number)
F(2R)/F(R) = 0.919352 (pure number)
positron F = 0.409412 (pure number)
positron unexpanded at R, integrated = 0.416941 (pure number)
T(eV)  eta  pR  F  F_prefactor4  Schroedinger  delta1  unexpanded
20000  1.2616  0.0041936  16.507  17.023  7.9295  -0.010895  16.328
1e+05  0.62562  0.0097305  8.0359  8.2872  4.0096  -0.012072  7.9391
5e+05  0.39749  0.025341  4.9751  5.1307  2.7214  -0.018471  4.8828
1e+06  0.36445  0.041307  4.4036  4.5413  2.5479  -0.026891  4.284
F / slow-electron limit at T=1 eV = 0.999999 (pure number)
max relative error, Dirac operator residual = 1.1e-18
max relative error, F vs integration = 5.8e-08
max relative error, components and prefactor 4 = 5.8e-08
max relative error, Kummer vs integration = 2.4e-08
max relative error, delta1 vs integration = 2.1e-04
max relative error, packet norm = 5.0e-11
```
